# Comment on assigning an inverse-mass tensor to warped heavy holes: test program

```python
"""Result under test: a warped heavy-hole (hh) band at the centre of a cubic
zone has a curvature in each direction but no inverse-mass tensor.

Hole energy e(k) >= 0 is counted down from the valence top; C = hbar^2/(2 m0).
w(n) = e/(C k^2) = m0/m(n) along unit vector n; g1, g2, g3: Luttinger parameters.
lh = light hole, so = split-off band. Energies in eV, wave vectors in 1/nm.
All Ge-like parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.spatial.transform import Rotation

g1, g2, g3 = 13.0, 4.0, 5.5
split_off, gap, kane_energy = 0.3, 0.8, 26.0
temperature, strain_split, hole_density = 300.0, 0.05, 1e17
C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
kT = sc.k * temperature / sc.e
D = g3**2 - g2**2

# Spin-3/2 matrices, basis m = 3/2, 1/2, -1/2, -3/2
m = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
J = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m).astype(complex)]


def luttinger(k, a=g1, b=g2, c=g3):
    k = np.asarray(k, float)
    k2 = np.sum(k**2, axis=-1)[..., None, None]
    H = (a + 2.5 * b) * k2 * np.eye(4, dtype=complex)
    for i in range(3):
        H = H - 2 * b * (k[..., i]**2)[..., None, None] * (J[i] @ J[i])
        for j in range(i):
            H = H - 2 * c * (k[..., i] * k[..., j])[..., None, None] * (
                J[i] @ J[j] + J[j] @ J[i])
    return C * H


# Spin-orbit term in the p-orbital times spin basis, zero for the top quartet
eps = np.zeros((3, 3, 3))
for p in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[p] = 1
    eps[p[0], p[2], p[1]] = -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin_orbit = -split_off / 3 * (
    sum(np.kron(-1j * eps[a], pauli[a]) for a in range(3)) - np.eye(6))


def orbital_model(k, conduction=False):
    """Six-band p-orbital model; with conduction=True, eight bands."""
    k = np.asarray(k, float)
    k2 = np.sum(k**2, axis=-1)
    fold = kane_energy / gap if conduction else 0.0
    L, M, N = g1 + 4 * g2 - fold, g1 - 2 * g2, 6 * g3 - fold
    orb = N * k[..., :, None] * k[..., None, :] + M * k2[..., None, None] * np.eye(3)
    for i in range(3):
        orb[..., i, i] += (L - M - N) * k[..., i]**2
    six = C * np.einsum('...ij,st->...isjt', orb, np.eye(2)).reshape(
        k.shape[:-1] + (6, 6)) + spin_orbit
    if not conduction:
        return six
    H = np.zeros(k.shape[:-1] + (8, 8), complex)
    H[..., :6, :6] = six
    momentum = np.sqrt(kane_energy * C)
    for s in range(2):
        H[..., 6 + s, 6 + s] = -gap - C * k2
        for i in range(3):
            H[..., 2 * i + s, 6 + s] = 1j * momentum * k[..., i]
            H[..., 6 + s, 2 * i + s] = -1j * momentum * k[..., i]
    return H


def hh4(k):
    return np.linalg.eigvalsh(luttinger(k))[..., 0]


def hh6(k):
    return np.linalg.eigvalsh(orbital_model(k))[..., 0]


def so6(k):
    return np.linalg.eigvalsh(orbital_model(k))[..., 4] - split_off


def w_formula(n, sign=-1):
    x, y, z = np.moveaxis(np.asarray(n)**2, -1, 0)
    return g1 + sign * 2 * np.sqrt(g2**2 + 3 * D * (x * y + y * z + z * x))


def second_derivatives(energy, axes, step, centre=(0, 0, 0)):
    """Finite-difference array of second derivatives divided by 2C."""
    c, out = np.array(centre, float), np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            a, b = step * axes[i], step * axes[j]
            if i == j:
                value = energy(c + a) + energy(c - a) - 2 * energy(c)
            else:
                value = (energy(c + a + b) - energy(c + a - b)
                         - energy(c - a + b) + energy(c - a - b)) / 4
            out[i, j] = value / (2 * C * step**2)
    return out


def sphere(nz, nphi):
    z, wz = np.polynomial.legendre.leggauss(nz)
    phi = 2 * np.pi * np.arange(nphi) / nphi
    Z, P = np.meshgrid(z, phi, indexing='ij')
    R = np.sqrt(1 - Z**2)
    n = np.stack([R * np.cos(P), R * np.sin(P), Z], -1).reshape(-1, 3)
    return n, np.repeat(wz / 2 / nphi, nphi)


n001 = np.array([0, 0, 1.0])
n110 = np.array([1, 1, 0]) / np.sqrt(2)
n111 = np.array([1, 1, 1]) / np.sqrt(3)
n112 = np.array([1, 1, -2]) / np.sqrt(6)
n1m0 = np.array([1, -1, 0]) / np.sqrt(2)
cube = np.eye(3)
diagonals = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)

# Closed dispersion against three different matrix models
rng = np.random.default_rng(4)
dirs = rng.normal(size=(40, 3))
dirs /= np.linalg.norm(dirs, axis=1)[:, None]
small = 0.01
e4 = np.linalg.eigvalsh(luttinger(small * dirs)) / (C * small**2)
e6 = np.linalg.eigvalsh(orbital_model(small * dirs)) / (C * small**2)
e8 = np.linalg.eigvalsh(orbital_model(small * dirs, True)) / (C * small**2)
for band, sign in [(0, -1), (2, 1)]:
    target = w_formula(dirs, sign)
    assert np.allclose(e4[:, band], target, rtol=1e-9)
    assert np.allclose(e4[:, band + 1], target, rtol=1e-9)
    # Finite k leaves small quartic terms in the larger models
    assert np.allclose(e6[:, band], target, rtol=5e-3)
    assert np.allclose(e8[:, band + 2], target, rtol=5e-3)

# Cubic rotations act jointly on k and states; a 45 degree turn is no symmetry
k_test = np.array([0.13, -0.21, 0.34])
for vector, symmetric in [(2 * np.pi / 3 * n111, True), (np.pi / 4 * n001, False)]:
    U = expm(-1j * sum(vector[i] * J[i] for i in range(3)))
    rotated_k = Rotation.from_rotvec(vector).apply(k_test)
    same = np.allclose(luttinger(rotated_k), U @ luttinger(k_test) @ U.conj().T, atol=1e-12)
    assert same == symmetric

# Quadratic-form test: means over cube axes and body diagonals must agree
hh_axes = np.mean(hh4(small * cube)) / (C * small**2)
hh_diag = np.mean(hh4(small * diagonals)) / (C * small**2)
so_axes = np.mean(so6(small * cube)) / (C * small**2)
so_diag = np.mean(so6(small * diagonals)) / (C * small**2)
assert abs(hh_axes - hh_diag) > 1
assert abs(so_axes - g1) < 0.02 and abs(so_diag - g1) < 0.02
for c in (g2, -g2):
    unwarped = np.linalg.eigvalsh(luttinger(dirs, g1, g2, c))[:, 0] / C
    assert np.allclose(unwarped, g1 - 2 * g2)

# Arrays reported by a finite-difference mass calculation
turned = np.array([n110, n1m0, n001])
array_cube = second_derivatives(hh6, cube, small)
array_turned = second_derivatives(hh6, turned, small)
w110 = g1 - np.sqrt(g2**2 + 3 * g3**2)
assert np.allclose(array_cube, (g1 - 2 * g2) * np.eye(3), atol=0.02)
assert np.allclose(array_turned, np.diag([w110, w110, g1 - 2 * g2]), atol=0.02)
assert not np.allclose(array_turned, turned @ array_cube @ turned.T, atol=0.5)


def slope_ratio(point, along):
    d = 1e-3 * small
    return (hh4(small * point + d * along) - hh4(small * point - d * along)) / (
        2 * d * 2 * C * small)


mixed_a = slope_ratio(n112, n111)
mixed_b = slope_ratio(n111, n112)
assert abs(mixed_a + np.sqrt(2) * D / np.sqrt(g2**2 + 3 * g3**2)) < 1e-4
assert abs(mixed_b) < 1e-4

# Local Hessian has a radius-independent but direction-dependent limit
trans001 = g1 - 2 * g2 - 3 * D / g2
trans111 = g1 - 2 * g3 + 2 * D / g3
for radius in (0.1, 0.01):
    h001 = second_derivatives(hh4, cube, 0.01 * radius, radius * n001)
    h111 = second_derivatives(hh4, np.array([n1m0, n112, n111]), 0.01 * radius, radius * n111)
    assert np.allclose(h001, np.diag([trans001, trans001, g1 - 2 * g2]), atol=0.01)
    assert np.allclose(h111, np.diag([trans111, trans111, g1 - 2 * g3]), atol=0.01)

# Best quadratic form on shrinking spheres
fit_n, fit_weight = sphere(12, 24)


def quadratic_fit(energy, radius):
    x, y, z = fit_n.T
    basis = np.stack([x*x, y*y, z*z, 2*x*y, 2*y*z, 2*z*x], 1)
    data = energy(radius * fit_n) / (C * radius**2)
    root = np.sqrt(fit_weight)
    coef = np.linalg.lstsq(basis * root[:, None], data * root, rcond=None)[0]
    error = np.sqrt(np.sum(fit_weight * (data - basis @ coef)**2)
                    / np.sum(fit_weight * data**2))
    return coef, error


fit_hh, res_hh_large = quadratic_fit(hh6, 0.1)
fit_hh, res_hh_small = quadratic_fit(hh6, 0.01)
_, res_so_large = quadratic_fit(so6, 0.1)
_, res_so_small = quadratic_fit(so6, 0.01)
assert np.allclose(fit_hh[:3], fit_hh[0], atol=1e-3) and np.allclose(fit_hh[3:], 0, atol=1e-3)
assert abs(res_hh_small / res_hh_large - 1) < 0.05 and res_hh_small > 0.05
assert res_so_large / res_so_small > 50

# Thermal averages by angular quadrature
n, weight = sphere(64, 128)
w_hh, w_lh = w_formula(n), w_formula(n, 1)
angular_hh, angular_lh = np.sum(weight * w_hh**-1.5), np.sum(weight * w_lh**-1.5)
dos_hh, dos_lh = angular_hh**(2 / 3), angular_lh**(2 / 3)


def half_gradient(k):
    k2 = np.sum(k**2, axis=-1, keepdims=True)
    cross = (k2**2 - np.sum(k**4, axis=-1, keepdims=True)) / 2
    root = np.sqrt(g2**2 * k2**2 + 3 * D * cross)
    return g1 * k - (2 * g2**2 * k2 * k + 3 * D * k * (k2 - k**2)) / root


numeric_gradient = np.array([(hh4(k_test + 1e-5 * a) - hh4(k_test - 1e-5 * a))
                             / (4e-5 * C) for a in cube])
assert np.allclose(numeric_gradient, half_gradient(k_test), atol=1e-6)
hessian = np.stack([(half_gradient(n + 1e-4 * a) - half_gradient(n - 1e-4 * a)) / 2e-4
                    for a in cube], -1)
thermal_weight = weight * w_hh**-1.5 / angular_hh
mean_hessian = np.einsum('n,nij->ij', thermal_weight, hessian)
grad = half_gradient(n)
mean_velocity = 3 * np.einsum('n,ni,nj->ij', thermal_weight / w_hh, grad, grad)
assert np.allclose(mean_hessian, mean_velocity, atol=1e-4)
assert np.allclose(mean_hessian, mean_hessian[0, 0] * np.eye(3), atol=1e-4)

# Thermal densities by direct Cartesian integration of three band models
points, k_max = 36, 3.2
spacing = k_max / points
line = (np.arange(points) + 0.5) * spacing
grid = np.stack(np.meshgrid(line, line, line, indexing='ij'), -1).reshape(-1, 3)
prefactor = 2 * 8 * spacing**3 / (2 * np.pi)**3 * 1e21


def thermal_density(levels):
    return prefactor * np.sum(np.exp(-levels / kT))


grid4 = np.linalg.eigvalsh(luttinger(grid))
grid6 = np.linalg.eigvalsh(orbital_model(grid))
grid8 = np.linalg.eigvalsh(orbital_model(grid, True))
direct_hh, direct_lh = thermal_density(grid4[:, 0]), thermal_density(grid4[:, 2])
unit_density = 2 * (kT / (4 * np.pi * C))**1.5 * 1e21
Nv_hh, Nv_lh = unit_density * angular_hh, unit_density * angular_lh
# The Cartesian rule has a small error from the non-analytic point k = 0
assert abs(direct_hh / Nv_hh - 1) < 2e-3 and abs(direct_lh / Nv_lh - 1) < 5e-3
ratio6 = thermal_density(grid6[:, 0]) / direct_hh
ratio8 = thermal_density(grid8[:, 2]) / direct_hh

# Tetragonal strain lifts the degeneracy and restores a tensor
strain4 = strain_split / 2 * (1.25 * np.eye(4) - J[2] @ J[2])
strain6 = np.kron(np.diag([-0.5, -0.5, 1.0]) * strain_split, np.eye(2))


def top4(k):
    return np.linalg.eigvalsh(luttinger(k) + strain4)[0]


def top6(k):
    return np.linalg.eigvalsh(orbital_model(k) + strain6)[0]


strained_tensor = np.diag([g1 + g2, g1 + g2, g1 - 2 * g2])
for top in (top4, top6):
    for axes in (cube, turned, np.array([n1m0, n112, n111])):
        found = second_derivatives(top, axes, 1e-3)
        assert np.allclose(found, axes @ strained_tensor @ axes.T, atol=0.02)
strain_k = [0.01, 0.1, 0.3, 1.0, 3.0]
strain_w = []
for q in strain_k:
    energy = top4(q * n111) - top4(np.zeros(3))
    formula = C * g1 * q**2 + strain_split / 2 - np.hypot(strain_split / 2, 2 * g3 * C * q**2)
    assert abs(energy - formula) < 1e-12
    strain_w.append(energy / (C * q**2))
crossover = np.sqrt(strain_split / (4 * g3 * C))

print(f"C = hbar^2/(2 m0): {C:.5f} eV nm^2")
print(f"rough g1, g2, g3: {g1:.1f}, {g2:.1f}, {g3:.1f} (no unit)")
print(f"rough split-off energy: {split_off:.2f} eV")
print(f"rough direct gap, Kane energy: {gap:.2f}, {kane_energy:.1f} eV")
print(f"temperature: {temperature:.0f} K; kT: {1000*kT:.2f} meV")
for name, direction in [("001", n001), ("110", n110), ("111", n111)]:
    a = hh4(small * direction) / (C * small**2)
    b = np.linalg.eigvalsh(luttinger(small * direction))[2] / (C * small**2)
    print(f"hh {name}: w = {a:.3f}; mass = {1/a:.4f} m0")
    print(f"lh {name}: w = {b:.3f}; mass = {1/b:.4f} m0")
print(f"hh mean w, cube axes / body diagonals: {hh_axes:.3f} / {hh_diag:.3f}")
print(f"so mean w, cube axes / body diagonals: {so_axes:.3f} / {so_diag:.3f}")
print("array diagonal, cube axes (m0/m):", np.round(np.diag(array_cube), 3))
print("array diagonal, 45-degree axes (m0/m):", np.round(np.diag(array_turned), 3))
print(f"mixed derivative, slope along 111 on 11-2 line: {mixed_a:.3f} (2C)")
print(f"mixed derivative, slope along 11-2 on 111 line: {abs(mixed_b):.3f} (2C)")
print(f"local transverse m0/m on 001: {h001[0,0]:.3f}")
print(f"local transverse m0/m on 111: {h111[0,0]:.3f}")
print(f"best quadratic fit of hh, isotropic w: {fit_hh[0]:.3f}")
print(f"hh fit residual at k=0.1, 0.01 /nm: {100*res_hh_large:.2f}, {100*res_hh_small:.2f} %")
print(f"so fit residual at k=0.1, 0.01 /nm: {100*res_so_large:.5f}, {100*res_so_small:.7f} %")
print(f"density-of-states mass hh, lh: {dos_hh:.4f}, {dos_lh:.4f} m0")
print(f"hh state density / value from 001 mass: {angular_hh*(g1-2*g2)**1.5:.3f}")
print(f"hh thermal mean m0/m: {mean_hessian[0,0]:.3f}")
print(f"hh conductivity mass: {1/mean_hessian[0,0]:.4f} m0")
print(f"effective density hh, lh: {Nv_hh:.3e}, {Nv_lh:.3e} cm^-3")
print(f"chosen strain splitting: {1000*strain_split:.1f} meV")
print("strained top tensor diagonal (m0/m):", np.round(np.diag(strained_tensor), 2))
print(f"strained in-plane, 001 mass: {1/(g1+g2):.4f}, {1/(g1-2*g2):.4f} m0")
for q, value in zip(strain_k, strain_w):
    print(f"strained 111, k={q:.2f} /nm: e/(C k^2) = {value:.3f}")
print(f"strain crossover on 111: k = {crossover:.3f} /nm")
energy_test = 1.5 * kT
print(f"energy for nonparabolicity check: {1000*energy_test:.2f} meV")
for name, direction, sign, band in [("hh 110", n110, -1, 0), ("lh 001", n001, 1, 2)]:
    q = np.sqrt(energy_test / (C * w_formula(direction, sign)))
    a = np.linalg.eigvalsh(orbital_model(q * direction))[band] / energy_test - 1
    b = np.linalg.eigvalsh(orbital_model(q * direction, True))[band + 2] / energy_test - 1
    print(f"{name}, k={q:.3f} /nm: 6-, 8-band shift {100*a:.2f}, {100*b:.2f} %")
print(f"hh thermal density, 6-band / 4-band: {ratio6:.3f}")
print(f"hh thermal density, 8-band / 4-band: {ratio8:.3f}")
print(f"chosen hole density: {hole_density:.1e} cm^-3")
print(f"band-top hole occupation estimate: {100*hole_density/(Nv_hh+Nv_lh):.2f} %")
print("verified")
```

It prints:

```
C = hbar^2/(2 m0): 0.03810 eV nm^2
rough g1, g2, g3: 13.0, 4.0, 5.5 (no unit)
rough split-off energy: 0.30 eV
rough direct gap, Kane energy: 0.80, 26.0 eV
temperature: 300 K; kT: 25.85 meV
hh 001: w = 5.000; mass = 0.2000 m0
lh 001: w = 21.000; mass = 0.0476 m0
hh 110: w = 2.668; mass = 0.3748 m0
lh 110: w = 23.332; mass = 0.0429 m0
hh 111: w = 2.000; mass = 0.5000 m0
lh 111: w = 24.000; mass = 0.0417 m0
hh mean w, cube axes / body diagonals: 5.000 / 2.000
so mean w, cube axes / body diagonals: 13.002 / 13.003
array diagonal, cube axes (m0/m): [5. 5. 5.]
array diagonal, 45-degree axes (m0/m): [2.668 2.668 5.   ]
mixed derivative, slope along 111 on 11-2 line: -1.950 (2C)
mixed derivative, slope along 11-2 on 111 line: 0.000 (2C)
local transverse m0/m on 001: -5.686
local transverse m0/m on 111: 7.181
best quadratic fit of hh, isotropic w: 3.121
hh fit residual at k=0.1, 0.01 /nm: 24.18, 24.13 %
so fit residual at k=0.1, 0.01 /nm: 0.29105, 0.0029163 %
density-of-states mass hh, lh: 0.3437, 0.0438 m0
hh state density / value from 001 mass: 2.253
hh thermal mean m0/m: 3.690
hh conductivity mass: 0.2710 m0
effective density hh, lh: 5.057e+18, 2.298e+17 cm^-3
chosen strain splitting: 50.0 meV
strained top tensor diagonal (m0/m): [17. 17.  5.]
strained in-plane, 001 mass: 0.0588, 0.2000 m0
strained 111, k=0.01 /nm: e/(C k^2) = 12.991
strained 111, k=0.10 /nm: e/(C k^2) = 12.084
strained 111, k=0.30 /nm: e/(C k^2) = 7.094
strained 111, k=1.00 /nm: e/(C k^2) = 2.637
strained 111, k=3.00 /nm: e/(C k^2) = 2.073
strain crossover on 111: k = 0.244 /nm
energy for nonparabolicity check: 38.78 meV
hh 110, k=0.618 /nm: 6-, 8-band shift -13.14, -13.31 %
lh 001, k=0.220 /nm: 6-, 8-band shift -3.93, -8.07 %
hh thermal density, 6-band / 4-band: 1.170
hh thermal density, 8-band / 4-band: 1.177
chosen hole density: 1.0e+17 cm^-3
band-top hole occupation estimate: 1.89 %
verified
```
